\section*{Lattice distortion and the barriers for sticking and desorption}

\subsection*{Problem}

A model of D$_2$ reacting with Si(100) at $T=780$ K has two degrees of freedom: the motion of the molecule along the surface normal, with kinetic energy $E$ far from the surface, and one lattice coordinate $q$. The premises are the following.

\begin{enumerate}
\item The lattice coordinate is classical. With the molecule far away it has the potential energy $U=Kq^2/2$ and is in thermal equilibrium.
\item The passage is sudden: $q$ and the kinetic energy of the lattice stay unchanged while the molecule moves between the gas and the top of the barrier. Measured from a molecule at rest in the gas at the same $q$, the barrier is
\begin{equation}
B(q)=E_0-gq ,
\label{eq:barrier}
\end{equation}
where $E_0$, $g$ and $K$ are positive and independent of temperature.
\item The molecule moves classically. It sticks if $E>B(q)$ and is reflected otherwise, so that for $B\le 0$ every molecule sticks. Rotation, vibration and motion parallel to the surface take no part.
\item The motion is reversible in time, the adsorbed layer is in equilibrium with the lattice, and the desorbing flux is the same with and without the gas.
\end{enumerate}

Write $\beta=1/kT$, with $k$ the Boltzmann constant. The thermal sticking coefficient $S$ is the fraction of the incident flux that sticks when gas and lattice have the same temperature, and its activation energy is $E_a=-d\ln S/d\beta$. Angle brackets denote averages over desorption events.

(a) Relate $E_a$ to $\langle E\rangle$ for a rigid lattice. (b) Find $S$ and $E_a$ for $g>0$. (c) Find $\langle E\rangle$ and the excess energy $W$ left in the lattice. (d) Reduce the results for a high barrier and state the condition. (e) Evaluate them for the parameter sets assumed below. (f) Compare with the general statement for any number of lattice coordinates.

\subsection*{Solution}

\subsubsection*{(a) The rigid lattice}

Molecules of mass $m$ and normal velocity $v$ arrive at a rate proportional to $v\,e^{-\beta mv^2/2}\,dv$. Since $dE=mv\,dv$, the normalised distribution of the incident flux is
\begin{equation}
f(E)=\beta e^{-\beta E},\qquad E>0 ,
\label{eq:flux}
\end{equation}
with mean $kT$. The mass has dropped out. By premise 4, detailed balance holds: each desorption event is the time reverse of a sticking event in equilibrium and has the same weight. The desorbing flux is therefore distributed as $f(E)$ times the sticking probability, divided by $S$.

With $g$ set to zero, the molecules that stick are those with $E>E_0$. Integration of \eqref{eq:flux} gives $S=e^{-\beta E_0}$ and $\langle E\rangle=E_0+kT$, so
\begin{equation}
E_a=\langle E\rangle-kT \qquad\text{(rigid lattice)}.
\label{eq:rigid}
\end{equation}
A barrier that hinders sticking reappears in full as kinetic energy of the desorbing molecules. The barrier puzzle is the question of how strongly activated sticking can coexist with slow desorbing molecules without a breach of detailed balance. Equation~\eqref{eq:rigid} shows that a rigid barrier cannot produce this combination.

\subsubsection*{(b) Sticking on the moving lattice}

Define two energies and a scaled coordinate,
\begin{equation}
\lambda=\frac12\,\frac{g^2}{K},\qquad
\sigma=g\sqrt{\frac{kT}{K}}=\sqrt{2\lambda kT},\qquad
x=q\sqrt{\frac{K}{kT}} .
\label{eq:scales}
\end{equation}
Then $U=kTx^2/2$ and $B=E_0-\sigma x$. In equilibrium $x$ has the standard normal density $\varphi$, with cumulative distribution $\Phi$:
\begin{equation}
\varphi(x)=\frac{e^{-x^2/2}}{\sqrt{2\pi}},\qquad
\Phi(x)=\int_{-\infty}^{x}\varphi(y)\,dy=\frac12\,\mathrm{erfc}\!\left(-\frac{x}{\sqrt2}\right).
\end{equation}
An incident molecule thus meets a Gaussian distribution of barriers with mean $E_0$ and standard deviation $\sigma$. At a given $E$ it sticks if $x>(E_0-E)/\sigma$, which has the probability
\begin{equation}
s(E)=\Phi\!\left(\frac{E-E_0}{\sigma}\right).
\label{eq:beam}
\end{equation}
The sticking probability of a monoenergetic beam reaches $1/2$ at $E=E_0$.

For the thermal average introduce
\begin{equation}
r=\beta\sigma,\qquad b=\frac{E_0}{\sigma},\qquad a=b-r=\frac{E_0-2\lambda}{\sigma},
\label{eq:abr}
\end{equation}
so that $rb=\beta E_0$ and $r^2/2=\beta\lambda$. The barrier vanishes at $x=b$. At fixed $x$, the fraction of the flux \eqref{eq:flux} that sticks is $e^{-\beta B}=e^{-r(b-x)}$ for $x<b$, and $1$ for $x>b$. Multiplying by $\varphi(x)$ and completing the square gives the weight of sticking events,
\begin{equation}
w(x)=
\begin{cases}
e^{-\beta(E_0-\lambda)}\,\varphi(x-r), & x<b,\\
\varphi(x), & x>b .
\end{cases}
\label{eq:weight}
\end{equation}
The two branches meet at $x=b$, which supplies the identity
\begin{equation}
\varphi(b)=e^{-\beta(E_0-\lambda)}\,\varphi(a).
\label{eq:match}
\end{equation}
The integral of $w$ over all $x$ is the sticking coefficient:
\begin{equation}
S=e^{-\beta(E_0-\lambda)}\,\Phi(a)+\Phi(-b)=N\,e^{-\beta(E_0-\lambda)},
\label{eq:S}
\end{equation}
\begin{equation}
N=\Phi(a)+e^{\beta(E_0-\lambda)}\,\Phi(-b).
\label{eq:N}
\end{equation}
If the first branch of \eqref{eq:weight} were continued to $x>b$, it would lie above the second, because there $e^{-\beta B}>1$, and it would give $N=1$. Hence
\begin{equation}
\Phi(a)<N<1 .
\label{eq:bound}
\end{equation}

Both $a$ and $b$ are proportional to $\beta^{1/2}$, so $da/d\beta=a/2\beta$ and $db/d\beta=b/2\beta$. Differentiation of \eqref{eq:S}, with \eqref{eq:match}, gives
\begin{equation}
-\frac{dS}{d\beta}=e^{-\beta(E_0-\lambda)}\left[(E_0-\lambda)\,\Phi(a)+\frac{b-a}{2\beta}\,\varphi(a)\right].
\end{equation}
Since $(b-a)/\beta=\sigma$, the activation energy is
\begin{equation}
E_a=\frac{(E_0-\lambda)\,\Phi(a)+\tfrac12\sigma\,\varphi(a)}{N}.
\label{eq:Ea}
\end{equation}

\subsubsection*{(c) Desorption}

By detailed balance and premise 2, the lattice coordinate at the moment of desorption has the density $w(x)/S$. At fixed $x$, the energy $E$ follows \eqref{eq:flux} cut off below $\max(B,0)$. It is therefore $\max(B,0)$ plus an exponentially distributed energy of mean $kT$ that is independent of $x$.

The average of $\max(B,0)$ comes from the first branch of \eqref{eq:weight}. With $y=x-r$ the barrier is $B=\sigma(a-y)$, and
\begin{equation}
\int_{-\infty}^{a}\sigma(a-y)\,\varphi(y)\,dy=\sigma a\,\Phi(a)+\sigma\varphi(a).
\end{equation}
With $\sigma a=E_0-2\lambda$, the mean normal energy of the desorbing molecules is
\begin{equation}
\langle E\rangle=kT+\frac{(E_0-2\lambda)\,\Phi(a)+\sigma\varphi(a)}{N}.
\label{eq:Emean}
\end{equation}

The molecule leaves the lattice at the displacement it had during the passage. The lattice momentum does not enter the sticking condition, so its distribution stays thermal. The excess lattice energy is then potential energy,
\begin{equation}
W=\langle U\rangle-\tfrac12kT=\tfrac12kT\left(\langle x^2\rangle-1\right).
\end{equation}
Integration by parts gives the two contributions to $\langle x^2\rangle$:
\begin{equation}
\int_{-\infty}^{a}(y+r)^2\varphi(y)\,dy=(1+r^2)\,\Phi(a)-(a+2r)\,\varphi(a),
\end{equation}
\begin{equation}
\int_{b}^{\infty}x^2\varphi(x)\,dx=\Phi(-b)+b\,\varphi(b).
\end{equation}
Weight the first by $e^{-\beta(E_0-\lambda)}$, add the second and divide by $S$. With \eqref{eq:match} and $b=a+r$ the result is $\langle x^2\rangle=1+[r^2\Phi(a)-r\varphi(a)]/N$, so
\begin{equation}
W=\frac{\lambda\,\Phi(a)-\tfrac12\sigma\,\varphi(a)}{N}.
\label{eq:W}
\end{equation}
Adding \eqref{eq:Emean} and \eqref{eq:W} and comparing with \eqref{eq:Ea} gives, for every value of $a$,
\begin{equation}
E_a=\bigl(\langle E\rangle-kT\bigr)+W .
\label{eq:sum}
\end{equation}
This replaces \eqref{eq:rigid}. The part of the activation energy that is missing from the desorbing molecules is left in the lattice.

\subsubsection*{(d) The high barrier}

Let $a\gg1$, that is,
\begin{equation}
E_0-\frac{g^2}{K}\gg g\sqrt{\frac{kT}{K}} .
\label{eq:cond}
\end{equation}
By \eqref{eq:bound}, $1-N$ is smaller than $1-\Phi(a)=\Phi(-a)$, and $\Phi(-a)<\varphi(a)/a$ for $a>0$. The corrections made by setting $N=\Phi(a)=1$ and $\varphi(a)=0$ therefore fall off with the factor $e^{-a^2/2}$. What remains is
\begin{equation}
S\simeq e^{-\beta(E_0-\lambda)},\qquad E_a\simeq E_0-\lambda=E_0-\frac12\,\frac{g^2}{K},
\label{eq:limS}
\end{equation}
\begin{equation}
\langle E\rangle\simeq E_0-\frac{g^2}{K}+kT,\qquad W\simeq\lambda=\frac12\,\frac{g^2}{K}.
\label{eq:limE}
\end{equation}

The factor of two between the two reductions of $E_0$ follows from the total potential energy at the top of the barrier,
\begin{equation}
U(q)+B(q)=E_0-\lambda+\tfrac12K\,(q-q^*)^2,\qquad q^*=\frac{g}{K}.
\label{eq:saddle}
\end{equation}
The lowest passage lies at $q^*$, and under \eqref{eq:cond} the events in both directions are centred there. The distortion $q^*$ lowers the barrier for the molecule by $gq^*=2\lambda$ and costs the lattice $Kq^{*2}/2=\lambda$. Thermal sticking has to supply both the distortion energy $\lambda$ and the remaining barrier $E_0-2\lambda$. A desorbing molecule runs down the remaining barrier at fixed $q$, and the distortion energy stays behind.

In this limit $B$ is Gaussian in the desorption events, with mean $E_0-2\lambda$ and variance $\sigma^2$. Adding the variance of the independent exponential part gives
\begin{equation}
\langle E^2\rangle-\langle E\rangle^2\simeq\sigma^2+(kT)^2 .
\label{eq:var}
\end{equation}
The midpoint $E_0$ of the beam curve \eqref{eq:beam}, the activation energy $E_a$ and the desorption excess $\langle E\rangle-kT$ form a descending sequence with equal steps $\lambda$.

\subsubsection*{(e) Numbers}

At $780$ K, $kT=0.0672$ eV. Assume the stiffness $K=5$ eV/\AA$^2$ and the three pairs of $g$ and $E_0$ in the table. These are assumed parameters, and the results belong to the model. The pairs are chosen to share the height $E_0-\lambda=1.00$ eV of the lowest passage. The thermal root-mean-square displacement is $\sqrt{kT/K}=0.116$ \AA.

\begin{center}
\begin{tabular}{lccc}
\hline
 & Set A & Set B & Set C\\
\hline
$g$ (eV/\AA), assumed & $1$ & $2$ & $3$\\
$E_0$ (eV), assumed & $1.1$ & $1.4$ & $1.9$\\
$q^*$ (\AA) & $0.20$ & $0.40$ & $0.60$\\
$\sigma$ (eV) & $0.116$ & $0.232$ & $0.348$\\
$a$ & $7.76$ & $2.59$ & $0.29$\\
$N$, from \eqref{eq:N} & $1.000$ & $0.997$ & $0.681$\\
$S$, from \eqref{eq:S} & $3.46 \times 10^{-7}$ & $3.45 \times 10^{-7}$ & $2.35 \times 10^{-7}$\\
\hline
$E_a$ (eV), from \eqref{eq:Ea} & $1.000$ & $0.999$ & $0.998$\\
limit $E_0-\lambda$ (eV) & $1.000$ & $1.000$ & $1.000$\\
\hline
$\langle E\rangle$ (eV), from \eqref{eq:Emean} & $0.967$ & $0.669$ & $0.353$\\
limit $E_0-2\lambda+kT$ (eV) & $0.967$ & $0.667$ & $0.167$\\
\hline
$W$ (eV), from \eqref{eq:W} & $0.100$ & $0.397$ & $0.712$\\
limit $\lambda$ (eV) & $0.100$ & $0.400$ & $0.900$\\
\hline
\end{tabular}
\end{center}

For set A the limits \eqref{eq:limS} and \eqref{eq:limE} reproduce the closed forms to all figures shown. Its desorption energies have the standard deviation $0.134$ eV by \eqref{eq:var}, against $kT$ for a rigid lattice. For set B the limits of $E_a$, $\langle E\rangle$ and $W$ hold within 1 per cent.

Set C has $E_0>g^2/K$ but $a<1$, so it violates \eqref{eq:cond}. Its mean desorption energy is more than twice the limiting value. The inequality $E_0>g^2/K$ is thus insufficient for \eqref{eq:limE}: the margin has to be large compared with $\sigma$. The balance \eqref{eq:sum} still holds, and the lattice keeps more than two thirds of $E_a$.

The three activation energies agree within 1 per cent, while the mean desorption energy falls from $0.967$ eV to $0.353$ eV. Reading the desorption energy of set C as that of a rigid barrier would give a height $\langle E\rangle-kT=0.286$ eV and a sticking coefficient of $0.0143$. This exceeds the sticking coefficient of the model by the factor $6.1 \times 10^{4}$, although the model obeys detailed balance.

\subsubsection*{(f) Comparison with the general statement}

\paragraph{Many harmonic coordinates.}
Let $U=\mathbf q^{T}\mathsf K\,\mathbf q/2$, with $\mathsf K$ symmetric and positive definite, and let $B=E_0-\mathbf g^{T}\mathbf q$. In the coordinates $\mathbf y=\mathsf K^{1/2}\mathbf q$ the lattice energy is $|\mathbf y|^2/2$, and the barrier depends on the component of $\mathbf y$ along $\mathsf K^{-1/2}\mathbf g$. The perpendicular components stay thermal and drop out of $S$, $\langle E\rangle$ and $W$. The problem is the one already solved, with
\begin{equation}
\lambda=\tfrac12\,\mathbf g^{T}\mathsf K^{-1}\mathbf g ,\qquad \sigma=\sqrt{2\lambda kT}.
\end{equation}
One coordinate therefore represents any classical harmonic lattice with a linear sudden barrier, and \eqref{eq:S}, \eqref{eq:Ea}, \eqref{eq:Emean} and \eqref{eq:W} carry over unchanged.

\paragraph{Any lattice potential.}
Keep classical motion, the sudden passage and premise 4. Allow any potential $U(\mathbf q)$ and any sticking probability $\tau(E,\mathbf q)$, both independent of temperature, for which the integrals below converge. Give the gas and the lattice separate inverse temperatures $\beta_g$ and $\beta_s$:
\begin{equation}
S(\beta_g,\beta_s)=
\frac{\displaystyle\int_0^\infty dE\,\beta_g e^{-\beta_gE}\int d\mathbf q\;e^{-\beta_sU(\mathbf q)}\,\tau(E,\mathbf q)}
{\displaystyle\int d\mathbf q\;e^{-\beta_sU(\mathbf q)}} .
\end{equation}
At $\beta_g=\beta_s=\beta$ the normalised integrand of the numerator is the distribution of desorption events. Logarithmic differentiation at this point gives
\begin{equation}
-\frac{\partial\ln S}{\partial\beta_g}=\langle E\rangle-kT,\qquad
-\frac{\partial\ln S}{\partial\beta_s}=\langle U\rangle-U_{\mathrm{th}}=W,
\label{eq:partial}
\end{equation}
where $U_{\mathrm{th}}$ is the thermal mean of $U$. When both temperatures change together, $E_a$ is the sum of the two derivatives. This proves \eqref{eq:sum} for any such lattice, and it identifies $W$ with the activation energy for heating the surface at fixed gas temperature.

For the one-coordinate model under \eqref{eq:cond}, the Gaussian average of $e^{-\beta_gB}$ with $\sigma^2=2\lambda/\beta_s$ gives, near equal temperatures,
\begin{equation}
\ln S\simeq-\beta_gE_0+\lambda\,\frac{\beta_g^2}{\beta_s}.
\end{equation}
The derivatives \eqref{eq:partial} are then $E_0-2\lambda$ and $\lambda$, in agreement with \eqref{eq:limE}. The balance \eqref{eq:sum} is thus the general result, and the value $W\simeq\lambda$ follows from the harmonic lattice, the linear barrier and condition \eqref{eq:cond}.

\paragraph{A static spread of barriers.}
Replace the moving coordinate by a fixed Gaussian distribution of barriers, with the same $E_0$ and with $\sigma$ held at its value for $780$ K. At that temperature $s(E)$, $S$ and $\langle E\rangle$ are unchanged. However, $S$ no longer depends on $\beta_s$, so the second derivative in \eqref{eq:partial} is absent and \eqref{eq:rigid} returns. For set B the activation energy would be $0.602$ eV instead of $0.999$ eV. The gap between $E_a$ and $\langle E\rangle-kT$ arises because the low barriers are reached by a thermal distortion of the lattice, whose energy the lattice retains when the molecule leaves.